# Dipolar and quadrupolar mean-field order in a cubic triplet: verification in Python

```python
"""Mean-field order of a cubic triplet (pseudo-spin S=1, J=1 included).
Energy per ion: -(A/2)|m|^2 - (B3/2)|Q_G3|^2 - (B5/2)|Q_G5|^2,
m = <S>, Q = five quadrupoles with Tr Q_i^2 = 6, Q_1 = 3Sz^2-2.
Result under test, with r = max(B3,B5)/A:
  r <= 1/6       continuous magnetic transition at kT = 2A/3
  1/6 < r < 1/3  first-order magnetic transition at a higher temperature
  r > 1/3        quadrupolar transition at kT = 3B/(2 ln 2), no magnetism
D = ln3 - entropy and E = coupling energy gained, so that the
ordering temperature is the supremum of E/D over all density matrices.
Temperatures are in energy units (k = 1) unless printed in kelvin."""
import numpy as np
from scipy.optimize import minimize, root
from scipy.constants import R as gas_constant, k as k_B, e as e_charge

rng = np.random.default_rng(7)
LN3 = np.log(3.0)


def spin(j):
    mz = np.arange(j, -j - 1, -1)
    up = np.diag(np.sqrt(j * (j + 1) - mz[1:] * (mz[1:] + 1)), 1)
    return [(up + up.T) / 2 + 0j, (up - up.T) / 2j, np.diag(mz) + 0j]


def quadrupoles(s):
    x, y, z = s
    w = np.sqrt(3)
    return [2 * z @ z - x @ x - y @ y, w * (x @ x - y @ y),
            w * (x @ y + y @ x), w * (y @ z + z @ y), w * (z @ x + x @ z)]


OPS = np.array(spin(1) + quadrupoles(spin(1)))


def couplings(a, b3, b5):
    return np.array([a] * 3 + [b3] * 2 + [b5] * 3)


def state(fields):
    """Expectation values and D for rho = exp(fields.OPS)/Z."""
    h = np.tensordot(fields, OPS, axes=1)
    ev, vec = np.linalg.eigh(h)
    p = np.exp(ev - ev[-1])
    p /= p.sum()
    rho = (vec * p) @ vec.conj().T
    o = np.einsum('iab,ba->i', OPS, rho).real
    return o, LN3 + np.sum(p * np.log(np.maximum(p, 1e-300)))


def search(a, b3, b5, starts=6, radius=None):
    """Maximise E/D over all density matrices (or at fixed field norm)."""
    kk = couplings(a, b3, b5)

    def scaled(v):
        return v if radius is None else radius * v / np.linalg.norm(v)

    def cost(v):
        o, d = state(scaled(v))
        return -0.5 * np.sum(kk * o * o) / d if d > 1e-6 else 0.0
    best = None
    for _ in range(starts):
        v0 = rng.normal(size=8) * np.array([1.0] * 3 + [0.5] * 5)
        res = minimize(cost, v0, method='BFGS', options={'maxiter': 150})
        if best is None or res.fun < best.fun:
            best = res
    o, d = state(scaled(best.x))
    return -best.fun, o, d


def axial(x, y):
    """m, q, D for dipole and quadrupole fields x, y on one axis."""
    ev = np.array([x + y, -2 * y, -x + y])
    p = np.exp(ev - ev.max())
    p /= p.sum()
    return p[0] - p[2], 1 - 3 * p[1], LN3 + np.sum(p * np.log(p))


def axial_transition(a, b):
    def cost(v):
        m, q, d = axial(*v)
        return -(a * m * m + b * q * q) / (2 * d) if d > 1e-6 else 0.0
    res = minimize(cost, [1.3, 0.3], method='Nelder-Mead',
                   options={'xatol': 1e-9, 'fatol': 1e-14, 'maxiter': 2000})
    return (-res.fun,) + axial(*res.x)


def mean_field(a, b3, b5, temp, steps=700, starts=40):
    """Lowest self-consistent solution from random starting fields."""
    kk = couplings(a, b3, b5)
    f = rng.normal(size=(starts, 8))
    for _ in range(steps):
        ev, vec = np.linalg.eigh(np.tensordot(f, OPS, axes=1))
        p = np.exp(ev - ev[:, -1:])
        p /= p.sum(axis=1, keepdims=True)
        rho = (vec * p[:, None, :]) @ vec.conj().transpose(0, 2, 1)
        o = np.einsum('iab,nba->ni', OPS, rho).real
        f = kk * o / temp
    d = LN3 + np.sum(p * np.log(np.maximum(p, 1e-300)), axis=1)
    free = temp * d - 0.5 * np.sum(kk * o * o, axis=1)
    return o[np.argmin(free)]


# Purity identity and entropy cost of off-diagonal elements
for _ in range(200):
    g = rng.normal(size=(3, 3)) + 1j * rng.normal(size=(3, 3))
    rho = g @ g.conj().T
    rho /= np.trace(rho).real
    o = np.einsum('iab,ba->i', OPS, rho).real
    purity = np.trace(rho @ rho).real
    assert abs(purity - 1/3 - o[:3] @ o[:3]/2 - o[3:] @ o[3:]/6) < 1e-12
    pd = np.diag(rho).real
    ev = np.maximum(np.linalg.eigvalsh(rho), 1e-300)
    gain = np.sum(ev * np.log(ev)) - np.sum(pd * np.log(pd))
    assert gain >= purity - np.sum(pd**2) - 1e-12


# Landau quartic coefficient at kT = 2A/3 from the numerical free energy
def quartic_numeric(n, r3, r5):
    temp, bq = 2 / 3, couplings(1, r3, r5)[3:]
    val = []
    for x in (0.1, 0.2):
        y = np.zeros(5)
        for _ in range(300):
            y = bq * state(np.concatenate([x * n, y]))[0][3:] / temp
        h = np.tensordot(np.concatenate([x * n, y]), OPS, axes=1)
        lnz = np.log(np.sum(np.exp(np.linalg.eigvalsh(h))) / 3)
        val.append((x*x*temp/2 + np.sum(y*y*temp/(2*bq)) - lnz) / x**4)
    return (4 * val[0] - val[1]) / 3


def quartic_formula(n, r3, r5):
    w3 = (3 * np.sum(n**4) - 1) / 2
    return (1 - w3*3*r3/(1 - 3*r3) - (1 - w3)*3*r5/(1 - 3*r5)) / 36


for n in ([0, 0, 1], [1, 1, 1], [1, 2, 3], [1, 1, 0]):
    n = np.array(n, float) / np.linalg.norm(n)
    for r3, r5 in ((0.2, 0.1), (0.08, 0.22)):
        assert abs(quartic_numeric(n, r3, r5)
                   - quartic_formula(n, r3, r5)) < 2e-4
c4_tri = quartic_numeric(np.array([0., 0., 1.]), 1/6, 0.05)
assert abs(c4_tri) < 2e-4

# Size of the moment just below a continuous transition
delta, r_small = 1e-4, 0.10
c4_small = quartic_formula(np.array([0., 0., 1.]), r_small, 0.05)
x_landau = np.sqrt(delta / (6 * c4_small))
t_near = 2 / 3 * (1 - delta)


def residual(v):
    m, q, _ = axial(*v)
    return [v[0] - m / t_near, v[1] - r_small * q / t_near]


sol = root(residual, [1.2 * x_landau, x_landau**2], tol=1e-13)
assert np.max(np.abs(residual(sol.x))) < 1e-10
assert abs(sol.x[0] / x_landau - 1) < 0.01

# No jump above the continuous transition at r = 1/6
x = np.linspace(0.05, 1.28, 200)
W = 3 * np.sinh(x) / x - 2 * np.cosh(x)
assert np.all(W > 0) and np.all(-np.log(W) > 1.5 * (x/np.tanh(x) - 1))
radii = (0.2, 0.6, 1.5, 3.0, 6.0)
ratio_tri = [search(1, 1/6, 1/6, 4, R)[0] for R in radii]
assert max(ratio_tri) < 2/3 and ratio_tri[0] > 2/3 - 2e-3

# First-order magnetic range: unrestricted search against axial state
for r3, r5 in ((0.20, 0.05), (0.25, 0.05), (0.05, 0.25), (0.30, 0.10)):
    t_all, o, _ = search(1, r3, r5)
    t_ax, m_ax, _, _ = axial_transition(1, max(r3, r5))
    m_len = np.linalg.norm(o[:3])
    assert abs(t_all - t_ax) < 1e-6 and abs(m_len - m_ax) < 5e-3
    assert t_all > 2/3 and t_all > 1.5 * max(r3, r5) / np.log(2)
    easy = 1.0 if r3 > r5 else 1 / np.sqrt(3)
    assert abs(np.max(np.abs(o[:3])) / m_len - easy) < 0.02

# Quadrupolar range: transition temperature, jump, absence of a moment
for r3, r5 in ((0.36, 0.10), (0.40, 0.05), (0.10, 0.40)):
    t_all, o, _ = search(1, r3, r5)
    assert abs(t_all - 1.5 * max(r3, r5) / np.log(2)) < 1e-6
    assert np.linalg.norm(o[:3]) < 5e-3
    assert abs(np.linalg.norm(o[3:]) - 1) < 5e-3
    for frac in (0.95, 0.5, 0.1):
        o = mean_field(1, r3, r5, frac * t_all)
        assert np.linalg.norm(o[:3]) < 1e-5
        assert np.linalg.norm(o[3:]) > 1.0

# Projection of J = 4 operators on its two cubic triplets
J4 = spin(4)
cubic = sum(np.linalg.matrix_power(c, 4) for c in J4)
ev, vec = np.linalg.eigh(cubic)
triplets = []
for val in np.unique(np.round(ev, 6)):
    V = vec[:, np.abs(ev - val) < 1e-4]
    if V.shape[1] != 3:
        continue
    s = [V.conj().T @ c @ V for c in J4]
    comm = s[0] @ s[1] - s[1] @ s[0]
    g = (np.trace(comm @ s[2]) / (1j * np.trace(s[2] @ s[2]))).real
    eff = quadrupoles([c / g for c in s])
    bare = [V.conj().T @ c @ V for c in quadrupoles(J4)]
    c3 = np.trace(bare[0] @ eff[0]).real / 6
    c5 = np.trace(bare[2] @ eff[2]).real / 6
    assert abs(np.trace(s[2] @ s[2]).real / g**2 - 2) < 1e-9
    for i in range(5):
        assert np.allclose(bare[i], (c3 if i < 2 else c5) * eff[i], atol=1e-8)
    triplets.append((g, c3, c5))
assert len(triplets) == 2

# Worked example and printed numbers
A_K, r5 = 12.0, 0.05
TC = 2 * A_K / 3
print(f"Dipole coupling A/k = {A_K:.1f} K, B5/A = {r5:.2f}")
print(f"Continuous limit T_C = {TC:.4f} K")
print(f"k T_C = {1e3 * k_B * TC / e_charge:.4f} meV")
print(f"Tricritical ratio 1/6 = {1/6:.6f}")
print(f"Quartic coefficient found there = {c4_tri:.1e}")
print(f"Magnetic/quadrupolar boundary ratio 1/3 = {1/3:.6f}")
print("At r=1/6, best E/(D k T_C) at fixed field norm:")
for R, val in zip(radii, ratio_tri):
    print(f"  norm {R:.1f}: {1.5 * val:.6f}")
print("First-order magnetic line (last row: limit from below): r, T1/T_C, jump m, jump q")
for r in (0.18, 0.20, 0.25, 0.30, 1/3):
    t, m, q, d = axial_transition(1, r)
    print(f"  {r:.4f}  {1.5 * t:.6f}  {m:.4f}  {q:.4f}")
print(f"Case 1: B3/A = {r_small:.2f}, B3/k = {r_small * A_K:.2f} K")
print(f"  quartic coefficient c4 = {c4_small:.6f}")
for T in (7.6, 6.0, 4.0):
    o = mean_field(A_K, r_small * A_K, r5 * A_K, T)
    print(f"  |m| at {T:.1f} K = {np.linalg.norm(o[:3]):.4f}")
t1, o1, d1 = search(A_K, 0.25 * A_K, r5 * A_K)
print(f"Case 2: B3/A = 0.25, B3/k = {0.25 * A_K:.2f} K")
print(f"  T1 = {t1:.4f} K = {1e3 * k_B * t1 / e_charge:.4f} meV/k")
print(f"  jump |m| = {np.linalg.norm(o1[:3]):.3f}, "
      f"|Q| = {np.linalg.norm(o1[3:]):.3f}")
print(f"  entropy jump = {d1:.4f} k per ion")
print(f"  latent heat = {gas_constant * t1 * d1:.3f} J/mol")
tq, oq, dq = search(A_K, 0.40 * A_K, r5 * A_K)
print(f"Case 3: B3/A = 0.40, B3/k = {0.40 * A_K:.2f} K")
print(f"  T_Q = {tq:.4f} K = {1e3 * k_B * tq / e_charge:.4f} meV/k")
print(f"  jump |Q| = {np.linalg.norm(oq[3:]):.3f}")
print(f"  entropy jump = {dq:.4f} k per ion")
print(f"  latent heat = {gas_constant * tq * dq:.3f} J/mol")
for T in (8.0, 4.0, 1.0):
    o = mean_field(A_K, 0.40 * A_K, r5 * A_K, T)
    print(f"  {T:.1f} K: |Q| = {np.linalg.norm(o[3:]):.4f}, "
          f"|m| below 1e-5: {np.linalg.norm(o[:3]) < 1e-5}")
print("J=4 triplets: g, c3, c5; bare ratios at r=1/6 (G3, G5)")
for g, c3, c5 in triplets:
    print(f"  {g:.3f} {c3:.3f} {c5:.3f}; "
          f"{g*g/(6*c3*c3):.6f} {g*g/(6*c5*c5):.6f}")
print("checks complete")
```

Printed output:

```
Dipole coupling A/k = 12.0 K, B5/A = 0.05
Continuous limit T_C = 8.0000 K
k T_C = 0.6894 meV
Tricritical ratio 1/6 = 0.166667
Quartic coefficient found there = 3.2e-06
Magnetic/quadrupolar boundary ratio 1/3 = 0.333333
At r=1/6, best E/(D k T_C) at fixed field norm:
  norm 0.2: 0.999925
  norm 0.6: 0.995179
  norm 1.5: 0.938038
  norm 3.0: 0.874862
  norm 6.0: 0.864691
First-order magnetic line (last row: limit from below): r, T1/T_C, jump m, jump q
  0.1800  1.000863  0.2359  0.0845
  0.2000  1.004930  0.3474  0.1869
  0.2500  1.025577  0.4657  0.3590
  0.3000  1.056703  0.5016  0.4590
  0.3333  1.082021  0.5000  0.5000
Case 1: B3/A = 0.10, B3/k = 1.20 K
  quartic coefficient c4 = 0.015873
  |m| at 7.6 K = 0.4474
  |m| at 6.0 K = 0.8275
  |m| at 4.0 K = 0.9714
Case 2: B3/A = 0.25, B3/k = 3.00 K
  T1 = 8.2046 K = 0.7070 meV/k
  jump |m| = 0.466, |Q| = 0.359
  entropy jump = 0.1822 k per ion
  latent heat = 12.427 J/mol
Case 3: B3/A = 0.40, B3/k = 4.80 K
  T_Q = 10.3874 K = 0.8951 meV/k
  jump |Q| = 1.000
  entropy jump = 0.2310 k per ion
  latent heat = 19.955 J/mol
  8.0 K: |Q| = 1.7715, |m| below 1e-5: True
  4.0 K: |Q| = 1.9955, |m| below 1e-5: True
  1.0 K: |Q| = 2.0000, |m| below 1e-5: True
J=4 triplets: g, c3, c5; bare ratios at r=1/6 (G3, G5)
  2.500 4.000 6.500; 0.065104 0.024655
  0.500 -14.000 -3.500; 0.000213 0.003401
checks complete
```
